# Heavy-light mixing and linear polarisation in a strained dot: a four-state model

A dot whose in-plane strain differs along two perpendicular axes emits partly linearly polarised light. The same anisotropy gives its hole a spin splitting in an in-plane magnetic field. Four valence states suffice to derive both effects in closed form.

## 1. Premises and conventions

The setting is a CdTe dot in a ZnTe barrier, with growth axis $z$ and cubic axes $x$, $y$, $z$. The model rests on these premises:

- The strain is uniform, with components $\varepsilon_{xx}$, $\varepsilon_{yy}$, $\varepsilon_{zz}$ and no shear.
- The valence states are the four states $|m\rangle$ of angular momentum $J=3/2$, with $m=\pm3/2$ (heavy) and $m=\pm1/2$ (light). Split-off states are left out.
- All four share one envelope function, and kinetic-energy contributions to their splitting and mixing are left out, so strain alone separates heavy from light states.

Energies are hole energies, counted downward from the valence edge, so the hole ground state is the lowest level. The kets describe the valence electron state that is empty when the hole is present. With orbital functions $X,Y,Z$ and spins $\uparrow,\downarrow$, their phases are

$$|{+\tfrac32}\rangle=-\tfrac{1}{\sqrt2}(X+iY)\uparrow,\qquad |{-\tfrac12}\rangle=\tfrac{1}{\sqrt6}(X-iY)\uparrow+\sqrt{\tfrac23}\,Z\downarrow,$$

$$|{-\tfrac32}\rangle=\tfrac{1}{\sqrt2}(X-iY)\downarrow,\qquad |{+\tfrac12}\rangle=-\tfrac{1}{\sqrt6}(X+iY)\downarrow+\sqrt{\tfrac23}\,Z\uparrow .$$

## 2. From strain to a two-by-two problem

Apart from a shift common to all four states, the Bir–Pikus strain Hamiltonian for hole energies is

$$H=b_v\sum_{i=x,y,z}\left(J_i^2-\tfrac54\right)\varepsilon_{ii},$$

where $b_v<0$ is the tetragonal deformation potential. Define the tetragonal strain

$$\eta=\varepsilon_{zz}-\tfrac12(\varepsilon_{xx}+\varepsilon_{yy}).$$

The heavy states then have diagonal energy $b_v\eta$ and the light states $-b_v\eta$. For $\eta>0$ the heavy states are lower, by

$$\Delta_{HL}=-2b_v\eta .$$

The difference between the two in-plane strains enters through $J_x^2-J_y^2$, which changes $m$ by two. It couples $|{+\tfrac32}\rangle$ to $|{-\tfrac12}\rangle$, and $|{-\tfrac32}\rangle$ to $|{+\tfrac12}\rangle$, with the matrix element

$$R=\langle{+\tfrac32}|H|{-\tfrac12}\rangle=\tfrac{\sqrt3}{2}\,b_v(\varepsilon_{xx}-\varepsilon_{yy}).$$

The four-state problem therefore splits into two pairs. Measured from the midpoint of the levels, the first pair has the matrix

$$\begin{pmatrix}-\Delta_{HL}/2 & R\\ R^* & \Delta_{HL}/2\end{pmatrix}.$$

Its lower energy is $-S/2$, with $S=\sqrt{\Delta_{HL}^2+4|R|^2}$. The second pair has the same energies. The two ground states are

$$\psi_\pm=\sqrt{1-b^2}\,|{\pm\tfrac32}\rangle+b\,e^{\pm2i\psi}|{\mp\tfrac12}\rangle,\qquad b^2=\tfrac12\left(1-\frac{\Delta_{HL}}{S}\right),$$

where the angle $\psi$ is fixed by $R=-|R|e^{-2i\psi}$. Expanding $b^2$ for small coupling gives $b\approx|R|/\Delta_{HL}$.

In what follows take $\varepsilon_{xx}>\varepsilon_{yy}$. Then $R$ is negative and $\psi=0$. The formulas below keep $\psi$, so that they also cover a complex $R$.

## 3. Polarisation of the emitted light

Light is collected along $z$ behind a polariser at angle $\theta$ from $x$. An electron in the conduction state $S\uparrow$ or $S\downarrow$ fills the empty valence state without changing its spin. The dipole elements $\langle S|x|X\rangle$, $\langle S|y|Y\rangle$ and $\langle S|z|Z\rangle$ are equal.

For $S\uparrow$ and $\psi_+$ the amplitude, in units of that element, is

$$A(\theta)=-\sqrt{\frac{1-b^2}{2}}\,e^{i\theta}+\frac{b}{\sqrt6}\,e^{2i\psi}e^{-i\theta}.$$

The heavy part supplies one circular component and the light part the opposite one. Their interference produces the linear polarisation:

$$|A(\theta)|^2=\frac{1-b^2}{2}+\frac{b^2}{6}-\frac{b\sqrt{1-b^2}}{\sqrt3}\cos(2\theta-2\psi).$$

The pair $S\downarrow$, $\psi_-$ gives the same intensity. The other two pairs have dipoles along $z$, which do not radiate along $z$.

Now let all four electron-hole pairs be equally occupied, and let the detector add all their lines with equal weight. The sum is then $2|A(\theta)|^2$. Exchange coupling among the four pairs leaves this sum unchanged, because it replaces the pair states by another orthonormal basis of the same space.

The intensity is largest at $\theta=\psi+90^\circ$ and smallest at $\theta=\psi$. The degree of linear polarisation is

$$P=\frac{I_{\max}-I_{\min}}{I_{\max}+I_{\min}}=\frac{2b\sqrt{3(1-b^2)}}{3-2b^2}.$$

With $\psi=0$ the stronger polarisation lies along $y$, the axis with the smaller (more compressive) strain.

Inserting $b$ from Section 2 gives

$$P=\frac{2\sqrt3\,|R|}{\Delta_{HL}+2S}=\frac{3s}{2\left(1+2\sqrt{1+3s^2/4}\right)},\qquad s=\frac{\varepsilon_{xx}-\varepsilon_{yy}}{\eta}.$$

The deformation potential has cancelled: in this model the polarisation measures a ratio of strains. For small $s$ it is $P\approx s/2$. As $s$ grows, $P$ rises steadily towards $\sqrt3/2$.

## 4. In-plane g-factor

Take the Zeeman term $2\kappa\mu_B\,\mathbf J\cdot\mathbf B$ with $\kappa>0$, and leave out the term cubic in $\mathbf J$. Define $g$ as the splitting of the ground doublet divided by $\mu_BB$, to first order in $B$.

Let the field lie in the plane at angle $\beta$ from $x$, and let $J_\beta$ be the component of $\mathbf J$ along it. This operator changes $m$ by one. It therefore has no diagonal element in $\psi_+$ or $\psi_-$, and for $b=0$ it does not connect the two. With mixing,

$$|\langle\psi_+|J_\beta|\psi_-\rangle|=b\left|\sqrt{3(1-b^2)}+b\,e^{2i(\beta-\psi)}\right|.$$

The splitting is twice the off-diagonal Zeeman element, so

$$g(\beta)=4\kappa b\left|\sqrt{3(1-b^2)}+b\,e^{2i(\beta-\psi)}\right|.$$

To first order in $b$ this is $g\approx4\sqrt3\,\kappa b$ for every in-plane direction. The next order brings anisotropy. For $\psi=0$ the two extremes are

$$g_x=4\kappa b\left(\sqrt{3(1-b^2)}+b\right),\qquad g_y=4\kappa b\left(\sqrt{3(1-b^2)}-b\right).$$

Since $P\approx2b/\sqrt3$ at first order, the two observables are linked by $g\approx6\kappa P$.

## 5. Numbers

All material parameters here are assumed, so the results belong to the model dot. The assumed values are $b_v=$ −1.0 eV, $\varepsilon_{xx}=$ −1.0 %, $\varepsilon_{yy}=$ −2.0 %, $\varepsilon_{zz}=$ 1.5 % and $\kappa=$ 0.5.

1. The tetragonal strain is $\eta=$ 3.00 %, which gives $\Delta_{HL}=$ 60.0 meV.
2. The coupling is $R=$ −8.66 meV, so $|R|/\Delta_{HL}=$ 0.144.
3. The light-hole amplitude is $b=$ 0.140, a light-hole weight $b^2$ of 1.96 %.
4. The polarisation is $P=$ 16.2 %, along $y$.
5. In a field of 1 T along $x$, the doublet splits by $g_x\mu_BB=$ 30.1 µeV.

## 6. Comparison with the general statement

The general statement has three parts: $b$ is near $|R|/\Delta_{HL}$, the summed emission has the polarisation $P(b)$ of Section 3, and the in-plane g-factor gains $4\sqrt3\,\kappa b$ to first order. The table sets the leading order in $r=\lvert R\rvert/\Delta_{HL}$ beside the full solution of the four-state model.

| Quantity | Leading order | Leading-order value | Full model |
|---|---|---|---|
| $b$ | $r$ | 0.144 | 0.140 |
| $P$ | $2r/\sqrt3$ | 0.167 | 0.162 |
| $g_x$ | $4\sqrt3\,\kappa r$ | 0.500 | 0.520 |
| $g_y$ | $4\sqrt3\,\kappa r$ | 0.500 | 0.441 |

The first and third parts are small-mixing results. The leading-order $b$ and $P$ lie above the full values, and the leading-order g-factor lies between $g_y$ and $g_x$. The second part needs no small-mixing expansion: once the full $b$ is inserted, $P(b)$ is the polarisation of the four-state model.

The formulas in terms of $b$ and $\psi$ in Sections 3 and 4 use the form of $\psi_\pm$, not the origin of $R$. They therefore hold for any coupling that produces these states, under the same premises on envelope, occupation and Zeeman term. A complex $R$ turns the polarisation axis through $\psi$.

## 7. Worked problem: from polarisation to strain

**Problem.** A polariser scan on another model dot gives $P=$ 25 %. Its $\eta$ and $\kappa$ are those of Section 5. Find the difference of the in-plane strains and the mean of $g_x$ and $g_y$.

**Solution.** Isolating the square root in $P(s)$ and squaring gives a quadratic equation for $s$. Its positive root, for $P<\sqrt3/2$, is

$$s=\frac{2P}{2\sqrt{1-P^2}-1}.$$

The reading gives $s=$ 0.534, hence $\varepsilon_{xx}-\varepsilon_{yy}=s\eta=$ 1.60 %.

The mean g-factor is $\bar g=4\kappa b\sqrt{3(1-b^2)}$. From Section 2, $b\sqrt{1-b^2}=|R|/S$, so

$$\bar g=\frac{4\sqrt3\,\kappa|R|}{S}=\frac{3\kappa s}{\sqrt{1+3s^2/4}}.$$

This gives $\bar g=$ 0.727. The first-order link $6\kappa P$ gives 0.750.